# Fluence Needed to Coat a Cavity Behind a Narrow Neck: a numerical check

```python
"""
Result under test: fluence needed to coat a cavity behind a narrow neck.
Capture limit:      F = N*A*theta/(a*W)
Well-mixed cavity:  F = N*[A*theta/(a*W) + ln(1/(1-theta))/beta - theta]
F: incident molecules per area at the neck entrance; N: saturation uptake
per wall area; A: cavity wall area; a = pi*r^2: neck opening; W: neck
transmission probability; theta: coverage; beta: sticking on a bare wall.
Flow is free-molecular and re-emission follows the cosine law.
The formulas are tested by three-dimensional ray tracing with local coverage.
Inside the numerical routines all lengths are in units of the neck radius.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12345)


def neck_solution(length, sticking=0.0, nodes=180):
    """Transmission, captured fraction, and chance to reach the far end."""
    x, weight = np.polynomial.legendre.leggauss(nodes)
    y = 0.5 * length * (x + 1)
    weight = 0.5 * length * weight

    def disc_exchange(z):
        return (np.sqrt(1 + z**2 / 4) - z / 2)**2

    def minus_slope(z):
        return (z**2 + 2) / np.sqrt(z**2 + 4) - z

    def curvature(z):
        return 1 - z * (z**2 + 6) / (z**2 + 4)**1.5

    exchange = 0.5 * curvature(np.abs(y[:, None] - y)) * weight
    bounce = 1 - sticking
    system = np.eye(nodes) - bounce * exchange
    reach = np.linalg.solve(system, 0.5 * minus_slope(length - y))
    later_catch = np.linalg.solve(system, sticking * exchange.sum(axis=1))
    first_hit = weight * minus_slope(y)
    through = disc_exchange(length) + np.sum(first_hit * bounce * reach)
    caught = np.sum(first_hit * (sticking + bounce * later_catch))
    return through, caught, reach


def cosine_directions(normals):
    """A unit normal plus a random unit vector gives the cosine law."""
    v = rng.normal(size=normals.shape)
    v /= np.linalg.norm(v, axis=1)[:, None]
    v += normals
    return v / np.linalg.norm(v, axis=1)[:, None]


def trace(count, length, radius, beta, coverage):
    """Follow molecules to capture or escape; return captures per band."""
    centre = np.sqrt(radius**2 - 1)
    middle = np.array([0.0, 0.0, centre])
    bands = len(coverage)
    angle = 2 * np.pi * rng.random(count)
    rho = np.sqrt(rng.random(count))
    pos = np.column_stack((rho * np.cos(angle), rho * np.sin(angle),
                           np.full(count, -float(length))))
    direction = cosine_directions(np.tile([0.0, 0.0, 1.0], (count, 1)))
    in_neck = np.ones(count, dtype=bool)
    captures = np.zeros(bands)
    while len(pos):
        qa = np.maximum(np.sum(direction[:, :2]**2, axis=1), 1e-30)
        qb = np.sum(pos[:, :2] * direction[:, :2], axis=1)
        qc = np.sum(pos[:, :2]**2, axis=1) - 1
        neck_step = (-qb + np.sqrt(np.maximum(qb**2 - qa * qc, 0))) / qa
        rel = pos - middle
        sb = np.sum(rel * direction, axis=1)
        sc = np.sum(rel**2, axis=1) - radius**2
        cavity_step = -sb + np.sqrt(np.maximum(sb**2 - sc, 0))
        step = np.where(in_neck, neck_step, cavity_step)
        end = pos + step[:, None] * direction
        z = end[:, 2]
        entering = in_neck & (z > 0)
        leaving = ~in_neck & (z < 0)
        crossing = entering | leaving
        escaped = in_neck & (z < -length)
        # Equal heights on a sphere have equal areas.
        height = np.clip(z / (centre + radius), 0, 1 - 1e-12)
        band = (height * bands).astype(int)
        chance = beta * (1 - coverage[band])
        stuck = ~in_neck & ~leaving & (rng.random(len(pos)) < chance)
        captures += np.bincount(band[stuck], minlength=bands)
        # Molecules at the mouth keep their direction; wall hits scatter.
        dz = np.where(crossing, direction[:, 2], 1.0)
        at_mouth = pos - direction * (pos[:, 2] / dz)[:, None]
        at_mouth[:, 2] = 0.0
        neck_normal = -end * np.array([1.0, 1.0, 0.0])
        normal = np.where(in_neck[:, None], neck_normal,
                          (middle - end) / radius)
        scattered = cosine_directions(normal)
        new_pos = np.where(crossing[:, None], at_mouth, end)
        new_dir = np.where(crossing[:, None], direction, scattered)
        new_neck = (in_neck & ~entering) | leaving
        keep = ~(stuck | escaped)
        pos, direction = new_pos[keep], new_dir[keep]
        in_neck = new_neck[keep]
    return captures


def area_ratio(radius):
    """Spherical wall area, without the missing cap, over neck opening."""
    return 2 * radius * (radius + np.sqrt(radius**2 - 1))


def mixed_fluence(theta, ratio, transmission, beta):
    """Required fluence divided by N."""
    return theta * ratio / transmission - np.log1p(-theta) / beta - theta


def simulated_fluence(length, radius, beta, target):
    """Dose a bare cavity and return the fluence divided by N."""
    bands, sites_per_band, batch = 20, 1000, 200
    coverage = np.zeros(bands)
    incident, mean, old_mean = 0, 0.0, 0.0
    while mean < target:
        old_mean = mean
        captures = trace(batch, length, radius, beta, coverage)
        coverage += captures / sites_per_band
        mean = coverage.mean()
        incident += batch
    incident -= batch * (mean - target) / (mean - old_mean)
    return incident / (bands * sites_per_band) * area_ratio(radius)


# Neck transmission: integral equation against ray tracing.
# The quadrature error grows with neck length: about 0.0001 at L/r=4 and
# 0.0002 at L/r=5.5, so the last printed digits of W are not converged there.
W_example, _, reach_example = neck_solution(4.0)
rays = 100000
W_rays = trace(rays, 4.0, 10.0, 1.0, np.zeros(20)).sum() / rays
assert abs(W_rays - W_example) < 0.007  # more than four standard errors

# A molecule caught by the neck costs at most one delivery.
for stick in (0.01, 0.3, 1.0):
    W_stick, caught, _ = neck_solution(4.0, stick)
    assert 0 < W_example - W_stick < caught

# Dosing simulations; tolerance covers counting noise and finite batches.
# In the capture case it also covers the 0.4% that the capture limit omits.
theta_test = 0.9
W_short = neck_solution(1.0)[0]
sim_capture = simulated_fluence(1.0, 8.0, 1.0, theta_test)
law_capture = theta_test * area_ratio(8.0) / W_short
assert abs(sim_capture / law_capture - 1) < 0.03

sim_mixed = simulated_fluence(1.0, 3.0, 0.2, theta_test)
law_mixed = mixed_fluence(theta_test, area_ratio(3.0), W_short, 0.2)
bare_mixed = theta_test * area_ratio(3.0) / W_short
assert abs(sim_mixed / law_mixed - 1) < 0.03
assert sim_mixed > 1.1 * bare_mixed

# A wide opening makes the final subtraction of theta visible.
sim_open = simulated_fluence(0.0, 1.25, 0.8, theta_test)
law_open = mixed_fluence(theta_test, area_ratio(1.25), 1.0, 0.8)
assert abs(sim_open / law_open - 1) < 0.03
assert abs(sim_open / (law_open + theta_test) - 1) > 0.07

# Example inputs: rough values typical of trimethylaluminium dosing.
r_nm, L_nm, R_nm = 250.0, 1000.0, 10000.0
N_nm2, beta, theta = 4.0, 0.01, 0.99
T, p_torr, molar_mass, diameter_nm = 473.0, 0.1, 72.1, 0.6
film_nm = 50.0

ratio = area_ratio(R_nm / r_nm)
opening = np.pi * r_nm**2
wall = ratio * opening
W = neck_solution(L_nm / r_nm)[0]
F_full = N_nm2 * ratio / W
F_limit = theta * F_full
F_mixed = N_nm2 * mixed_fluence(theta, ratio, W, beta)
F_flat = -N_nm2 * np.log1p(-theta) / beta
F_low = N_nm2 * mixed_fluence(theta, ratio, W, 0.1 * beta)
capture_number = beta * ratio / W
start_flux = W / (ratio * beta + W * (1 - beta))

mass = molar_mass * const.atomic_mass
pressure = p_torr * const.torr
thermal = np.sqrt(2 * np.pi * mass * const.k * T)
flux_nm2 = pressure / thermal * 1e-18
exposure_limit = F_limit * 1e18 * thermal / const.torr
exposure_mixed = F_mixed * 1e18 * thermal / const.torr

# Sizes of effects left out of the formula.
neck_extra = 2 * np.pi * r_nm * L_nm / wall
inner_flux = reach_example[0]
neck_time_share = F_flat / inner_flux / F_mixed
centre_nm = np.sqrt(R_nm**2 - r_nm**2)
cap_height = R_nm - centre_nm
volume = (4 * np.pi * R_nm**3 / 3
          - np.pi * cap_height**2 * (R_nm - cap_height / 3))
gas_nm3 = pressure / (const.k * T) * 1e-27
storage = gas_nm3 * volume / (N_nm2 * wall)
free_path = 1 / (np.sqrt(2) * np.pi * diameter_nm**2 * gas_nm3)
assert free_path > 2 * R_nm
r_late, L_late = r_nm - film_nm, L_nm + 2 * film_nm
W_late = neck_solution(L_late / r_late)[0]
ratio_late = area_ratio((R_nm - film_nm) / r_late)
F_late = N_nm2 * mixed_fluence(theta, ratio_late, W_late, beta)

print("TESTS (fluences divided by N, coverage 0.9)")
print(f"Transmission, L/r=4, integral equation: {W_example:.5f}")
print(f"Transmission, L/r=4, ray tracing: {W_rays:.4f}")
print(f"Transmission, L/r=1, integral equation: {W_short:.5f}")
print(f"Capture case L/r=1 R/r=8 beta=1, simulated: {sim_capture:.1f}")
print(f"Capture case, capture-limit formula: {law_capture:.1f}")
print(f"Mixed case L/r=1 R/r=3 beta=0.2, simulated: {sim_mixed:.2f}")
print(f"Mixed case, full formula: {law_mixed:.2f}")
print(f"Mixed case, capture limit alone: {bare_mixed:.2f}")
print(f"Open case L=0 R/r=1.25 beta=0.8, simulated: {sim_open:.3f}")
print(f"Open case, full formula: {law_open:.3f}")
print(f"Open case, without final -theta: {law_open + theta_test:.3f}")
print("EXAMPLE INPUTS")
print(f"Neck radius: {r_nm:.0f} nm")
print(f"Neck length: {L_nm:.0f} nm")
print(f"Cavity radius: {R_nm:.0f} nm")
print(f"Saturation uptake N (rough): {N_nm2:.1f} nm^-2")
print(f"Bare-wall sticking beta (rough): {beta:.3f}")
print(f"Target coverage: {theta:.2f}")
print(f"Temperature: {T:.0f} K")
print(f"Precursor pressure: {p_torr:.2f} Torr")
print(f"Precursor molar mass: {molar_mass:.1f} g/mol")
print(f"Collision diameter (rough): {diameter_nm:.1f} nm")
print("EXAMPLE RESULTS")
print(f"Neck opening a: {opening:.4e} nm^2")
print(f"Cavity wall area A: {wall:.4e} nm^2")
print(f"Area ratio A/a: {ratio:.1f}")
print(f"Neck transmission W: {W:.4f}")
print(f"Capture number beta*A/(a*W): {capture_number:.1f}")
print(f"Initial cavity flux / outside flux: {start_flux:.5f}")
print(f"Capture-limit fluence N*A/(a*W): {F_full:.4e} nm^-2")
print(f"Capture-limit fluence at target: {F_limit:.4e} nm^-2")
print(f"Full-formula fluence at target: {F_mixed:.4e} nm^-2")
print(f"Excess over capture limit: {100*(F_mixed/F_limit-1):.2f} %")
print(f"Flat-surface fluence at target: {F_flat:.1f} nm^-2")
print(f"Cavity / flat-surface fluence: {F_mixed/F_flat:.1f}")
print(f"Outside flux: {flux_nm2:.4e} nm^-2 s^-1")
print(f"Exposure, capture limit at target: {exposure_limit:.5f} Torr s")
print(f"Exposure, full formula: {exposure_mixed:.5f} Torr s")
print(f"Dose time, full formula: {F_mixed/flux_nm2:.4f} s")
print("NEGLECTED OR UNCERTAIN EFFECTS")
print(f"Fluence if beta is {0.1*beta:.3f}: {F_low:.4e} nm^-2")
print(f"Excess at that beta: {100*(F_low/F_limit-1):.1f} %")
print(f"Bare-neck extra fluence, upper bound: {100*neck_extra:.3f} %")
print(f"Inner neck-wall flux / outside flux: {inner_flux:.3f}")
print(f"Neck saturation time / dose, estimate: {neck_time_share:.3f}")
print(f"Stored gas / wall uptake, upper size: {100*storage:.3f} %")
print(f"Mean free path: {free_path:.3e} nm")
print(f"Mean free path / cavity diameter: {free_path/(2*R_nm):.1f}")
print(f"Film thickness for narrowing estimate: {film_nm:.0f} nm")
print(f"Neck transmission after that film: {W_late:.4f}")
print(f"Fluence after that film: {F_late:.4e} nm^-2")
print(f"Fluence increase by narrowing: {100*(F_late/F_mixed-1):.1f} %")
print("success")
```

It prints:

```
TESTS (fluences divided by N, coverage 0.9)
Transmission, L/r=4, integral equation: 0.35666
Transmission, L/r=4, ray tracing: 0.3564
Transmission, L/r=1, integral equation: 0.67199
Capture case L/r=1 R/r=8 beta=1, simulated: 344.7
Capture case, capture-limit formula: 341.5
Mixed case L/r=1 R/r=3 beta=0.2, simulated: 57.11
Mixed case, full formula: 57.45
Mixed case, capture limit alone: 46.84
Open case L=0 R/r=1.25 beta=0.8, simulated: 6.430
Open case, full formula: 6.478
Open case, without final -theta: 7.378
EXAMPLE INPUTS
Neck radius: 250 nm
Neck length: 1000 nm
Cavity radius: 10000 nm
Saturation uptake N (rough): 4.0 nm^-2
Bare-wall sticking beta (rough): 0.010
Target coverage: 0.99
Temperature: 473 K
Precursor pressure: 0.10 Torr
Precursor molar mass: 72.1 g/mol
Collision diameter (rough): 0.6 nm
EXAMPLE RESULTS
Neck opening a: 1.9635e+05 nm^2
Cavity wall area A: 1.2564e+09 nm^2
Area ratio A/a: 6399.0
Neck transmission W: 0.3567
Capture number beta*A/(a*W): 179.4
Initial cavity flux / outside flux: 0.00554
Capture-limit fluence N*A/(a*W): 7.1765e+04 nm^-2
Capture-limit fluence at target: 7.1047e+04 nm^-2
Full-formula fluence at target: 7.2885e+04 nm^-2
Excess over capture limit: 2.59 %
Flat-surface fluence at target: 1842.1 nm^-2
Cavity / flat-surface fluence: 39.6
Outside flux: 1.9022e+05 nm^-2 s^-1
Exposure, capture limit at target: 0.03735 Torr s
Exposure, full formula: 0.03832 Torr s
Dose time, full formula: 0.3832 s
NEGLECTED OR UNCERTAIN EFFECTS
Fluence if beta is 0.001: 8.9464e+04 nm^-2
Excess at that beta: 25.9 %
Bare-neck extra fluence, upper bound: 0.125 %
Inner neck-wall flux / outside flux: 0.163
Neck saturation time / dose, estimate: 0.155
Stored gas / wall uptake, upper size: 0.170 %
Mean free path: 3.062e+05 nm
Mean free path / cavity diameter: 15.3
Film thickness for narrowing estimate: 50 nm
Neck transmission after that film: 0.2921
Fluence after that film: 1.3604e+05 nm^-2
Fluence increase by narrowing: 86.6 %
success
```
